# Mott Transition at 1.5 Bandwidths from One-Bath-Site Linearized DMFT

## 1. Situation and model

Some correlated-oxide switches use a material that band counting would call a metal but that can also be insulating, because electrons avoid sharing a site. With one electron per site, the kinetic energy of the band favours motion and the on-site repulsion $U$ opposes it. An implementer needs an estimate of the ratio of $U$ to the bandwidth at which the metal disappears.

The model is the one-band Hubbard model at half filling and zero temperature. Magnetic order is excluded. The band has half-width $D$, full width $W=2D$ and density of states per spin

$$\rho(\epsilon)=\frac{2}{\pi D^2}\sqrt{D^2-\epsilon^2},\qquad |\epsilon|\le D .$$

Dynamical mean-field theory (DMFT) takes the self-energy $\Sigma(\omega)$ to be the same on every site and to have no intersite part. It is obtained from one interacting site, the impurity, coupled to a bath through a hybridization function $\Delta(\omega)$. Energies are measured from the Fermi level. The interaction is written $U(n_\uparrow-\tfrac12)(n_\downarrow-\tfrac12)$, which absorbs the Hartree shift $U/2$.

The claim is that, if the low-energy bath is one level and the self-consistency is linearized in its weight, the metal vanishes continuously at

$$U_c=3D=1.5\,W .$$

This is the value of an approximate theory. Sections 7 and 8 estimate the effect of several things it omits.

## 2. Self-consistency for the semielliptical band

The local Green function is $G=\int d\epsilon\,\rho(\epsilon)/(\xi-\epsilon)$ with $\xi=\omega-\Sigma$. Put $\epsilon=D\cos\theta$:

$$G=\frac2\pi\int_0^\pi\frac{\sin^2\theta\,d\theta}{\xi-D\cos\theta}.$$

Write $\xi=\frac D2(q+1/q)$ with $|q|<1$. The denominator becomes $\frac{D}{2q}(1-2q\cos\theta+q^2)$. The geometric series

$$\frac{\sin\theta}{1-2q\cos\theta+q^2}=\sum_{n\ge0}q^n\sin[(n+1)\theta]$$

is multiplied by the remaining $\sin\theta$. Orthogonality leaves only $n=0$, whose integral is $\pi/2$. Therefore

$$G=\frac2\pi\,\frac{2q}{D}\,\frac\pi2=\frac{2q}{D},\qquad \xi=\frac{D^2}{4}G+\frac1G .$$

The impurity has the same $G$ and $\Sigma$, with $1/G=\omega-\Delta-\Sigma=\xi-\Delta$. Hence

$$\Delta(\omega)=\frac{D^2}{4}G(\omega). \tag{1}$$

Near the transition, $G$ has a narrow central part of small weight $w$ and two remote Hubbard bands. Two reductions are now made. The Hubbard bands are dropped from $\Delta$, and the central part is merged into one pole at $\omega=0$. The bath is then a single level at zero energy with hopping $V$, so $\Delta=V^2/\omega$, and (1) becomes

$$V_{\rm new}^2=\frac{D^2}{4}\,w(V). \tag{2}$$

It remains to find $w(V)$.

## 3. The two-site impurity

The Hamiltonian is

$$H=U(n_\uparrow-\tfrac12)(n_\downarrow-\tfrac12)+V\sum_\sigma(d_\sigma^\dagger c_\sigma+c_\sigma^\dagger d_\sigma),$$

where $d$ is the impurity and $c$ the bath level. The interaction energy is $-U/4$ when the impurity holds one electron and $+U/4$ when it is empty or doubly occupied.

**Two electrons.** Define

$$|s\rangle=\frac{d_\uparrow^\dagger c_\downarrow^\dagger-d_\downarrow^\dagger c_\uparrow^\dagger}{\sqrt2}|0\rangle,\qquad
|p\rangle=\frac{d_\uparrow^\dagger d_\downarrow^\dagger+c_\uparrow^\dagger c_\downarrow^\dagger}{\sqrt2}|0\rangle .$$

Hopping turns $d_\uparrow^\dagger c_\downarrow^\dagger|0\rangle$ into $(d_\uparrow^\dagger d_\downarrow^\dagger+c_\uparrow^\dagger c_\downarrow^\dagger)|0\rangle$. It turns $d_\downarrow^\dagger c_\uparrow^\dagger|0\rangle$ into minus the same state. The two contributions add in $|s\rangle$, so the matrix element is $\langle p|H|s\rangle=2V$. The diagonal energies are $-U/4$ and $+U/4$, which gives levels $\pm a$ with

$$a=\sqrt{U^2/16+4V^2}.$$

The triplets stay at $-U/4$, and the odd combination of the two doubly occupied states stays at $+U/4$.

**One or three electrons.** For one electron, the states $d_\sigma^\dagger|0\rangle$ and $c_\sigma^\dagger|0\rangle$ have energies $-U/4$ and $+U/4$ and are coupled by $V$. Their levels are $\pm b$ with $b=\sqrt{U^2/16+V^2}$. The replacement $d\to d^\dagger$, $c\to-c^\dagger$ leaves $H$ unchanged, so three electrons have the same levels. Zero and four electrons have energy $+U/4$. For $V>0$ the ground state is therefore the singlet at $-a$.

Adding or removing an electron costs $a-b$ or $a+b$. The poles of $G$ lie at $\pm\omega_L$ and $\pm\omega_H$, where $\omega_L=a-b$ and $\omega_H=a+b$. They obey

$$\omega_L\omega_H=a^2-b^2=3V^2,\qquad \omega_L^2+\omega_H^2=2(a^2+b^2)=\frac{U^2}{4}+10V^2. \tag{3}$$

## 4. The low-energy weight

Two sum rules give the weights without wavefunctions. The total weight is 1 because $\{d_\sigma,d_\sigma^\dagger\}=1$. The second moment is $\langle\{A,A^\dagger\}\rangle$ with

$$A=[d_\uparrow,H]=U(n_\downarrow-\tfrac12)d_\uparrow+Vc_\uparrow .$$

Since $(n_\downarrow-\frac12)^2=\frac14$ and the cross terms contain $\{d_\uparrow,c_\uparrow^\dagger\}=0$, the second moment is $U^2/4+V^2$. With $w$ the combined weight of the two low poles,

$$w\,\omega_L^2+(1-w)\,\omega_H^2=\frac{U^2}{4}+V^2 .$$

Solving for $w$ and replacing $\omega_H^2$ in the numerator by means of (3) gives

$$w=\frac{\omega_H^2-U^2/4-V^2}{\omega_H^2-\omega_L^2}=\frac{9V^2-\omega_L^2}{\omega_H^2-\omega_L^2}. \tag{4}$$

For $V\ll U$, expanding the roots gives $a\simeq U/4+8V^2/U$ and $b\simeq U/4+2V^2/U$. Hence

$$\omega_L\simeq\frac{6V^2}{U},\qquad \omega_H\simeq\frac U2,\qquad w\simeq\frac{36V^2}{U^2}. \tag{5}$$

In the opposite limit, $U=0$, one has $a=2V$ and $b=V$. The poles are at $\pm V$ and $\pm3V$, and (4) gives $w=8V^2/8V^2=1$. The poles at $\pm3V$ then carry no weight, as they must for two noninteracting levels.

## 5. The transition

Inserting (5) into (2) gives the linear map

$$V_{\rm new}^2=\frac{9D^2}{U^2}\,V^2. \tag{6}$$

A weak metallic bath grows under iteration if $U<3D$ and dies out if $U>3D$. The gain is 1 at

$$\boxed{U_c=3D=\tfrac32W.}$$

The linear map alone does not exclude a metal with finite $V$ above $U_c$. The full weight (4) does so within the one-bath-site model. Its denominator is $4ab$, which exceeds $U^2/4$ for $V>0$, and its numerator is below $9V^2$. Thus $w<36V^2/U^2$, and (2) gives $V_{\rm new}<V$ for all $V>0$ if $U\ge3D$.

Below $U_c$ a metallic solution exists. The map increases a small $V$, but $w\le1$ means that it cannot return a value above $D/2$. By continuity there is a fixed point in between.

Direct diagonalization at $V=0.003D$, without formula (4) for the weight, puts unit gain at $U=2.9999D$. Iterating the map with diagonalized weights takes $V$ from $0.01D$ to $0.1639D$ at $U=2.8D$, and from $0.3D$ to $6.4\times10^{-5}D$ at $U=3.2D$ after 120 steps, where it is still falling towards zero.

The solution $V=0$ exists at every $U>0$ and is unstable below $U_c$. This reduction therefore has no range in which metal and insulator are both stable, and it cannot describe hysteresis.

## 6. Self-energy and quasiparticle weight

The pole form of the impurity Green function is

$$G=\frac{w\,\omega}{\omega^2-\omega_L^2}+\frac{(1-w)\,\omega}{\omega^2-\omega_H^2}.$$

Over a common denominator the numerator is $\omega[\omega^2-w\omega_H^2-(1-w)\omega_L^2]$. The subtracted sum is $\omega_L^2+\omega_H^2$ minus the second moment, which equals $9V^2$. With (3),

$$G=\frac{\omega(\omega^2-9V^2)}{\omega^4-(U^2/4+10V^2)\omega^2+9V^4}.$$

The bare part can be written over the same denominator as $1/G$:

$$\omega-\frac{V^2}{\omega}=\frac{\omega^4-10V^2\omega^2+9V^4}{\omega(\omega^2-9V^2)} .$$

Subtracting $1/G$ leaves only the term with $U^2/4$:

$$\Sigma(\omega)=\frac{U^2}{4}\,\frac{\omega}{\omega^2-9V^2}. \tag{7}$$

The slope at the Fermi level is $\Sigma'(0)=-U^2/(36V^2)$, so the quasiparticle weight is

$$Z=\frac{1}{1-\Sigma'(0)}=\frac{36V^2}{36V^2+U^2}. \tag{8}$$

On the lattice, $\omega-\Sigma(\omega)=\epsilon$ reduces near $\omega=0$ to $\omega=Z\epsilon$. There is a central band of width $ZW$ in which every state has weight $Z$. The linear form of $\Sigma$ requires $ZD\ll3V$, which holds as $V\to0$ because $Z\propto V^2$. At $U=3D$ and $V=0.01D$, the central-band weight from the complete equation is $0.99987Z$. The neglected terms are of relative order $(ZD/3V)^2\approx2\times10^{-4}$.

Thus $Z$ and $w$ have the same leading term, and the lattice confirms the gain in (6). One may also close the loop with $Z$ at finite $V$. Setting $V^2=(D^2/4)Z$ and dividing by $V^2$ gives $36V^2+U^2=9D^2$, hence

$$V^2=\frac{D^2}{4}\left(1-\frac{U^2}{U_c^2}\right),\qquad Z=1-\frac{U^2}{U_c^2}. \tag{9}$$

The two closures share $U_c$ but not the metal below it. Expanding (4) one order further gives $w\simeq(36V^2/U^2)(1-44V^2/U^2)$, whereas (8) gives $Z\simeq(36V^2/U^2)(1-36V^2/U^2)$. Just below $U_c$ the value of $V^2$ from $w$ is therefore $36/44\approx0.82$ of the value from $Z$.

**Points for implementation.**

- Start from $V>0$, since $V=0$ reproduces itself.
- Sum the weights of both low poles. Using one pole would halve the gain and lower the apparent $U_c$ by a factor of $\sqrt2$.
- Expect slow convergence near $U_c$. With the $Z$ closure, an error in $V^2$ shrinks per step by $(U/U_c)^2$ below the transition. Above it, the late decay factor is $(U_c/U)^2$.

## 7. Worked example and the missing Hubbard bands

Take $W=2.5$ eV and $U=3.5$ eV, so $D=1.25$ eV. These are rough effective values in the regime of V$_2$O$_3$, and the result is not a calculation of that material. The threshold is

$$U_c=1.5\times2.5=3.75\ {\rm eV},\qquad U/U_c=0.933 ,$$

and the linear gain is $9D^2/U^2=1.148$. The model is a metal at zero temperature. At fixed $U$, the metal is lost when the bandwidth falls to $3.5/1.5=2.33$ eV, a reduction of about 7%.

From (9),

$$Z=1-0.9333^2=0.129,\qquad V=0.625\sqrt{0.129}=0.224\ {\rm eV}.$$

With the linear form of $\Sigma$, the quasiparticle band is $0.129\times2.5=0.32$ eV wide. Here $ZD/3V=0.24$ is not very small: the complete equation gives a width of 0.31 eV and a central weight of 0.124. The impurity poles lie at 0.080 and 1.89 eV, and their product, 0.151 eV$^2$, equals $3V^2$. The weight of the low poles at this $V$ is 0.126, close to $Z$. Closing with the pole weight instead gives $V=0.205$ eV. The ratio of the squares is 0.83, near the limiting 0.82 found above.

The one-level bath is not a controlled approximation. The merged central part has a width of order $V^2/D$, and the impurity's own low scale $6V^2/U$ is of the same order, so structure that the impurity could resolve has been discarded. The omitted Hubbard bands are a separate error. To size it, one bath level was added on each side at $\pm e$, with squared hopping $D^2/8$ each. Their sum is the full weight $D^2/4$ in (1) when the central part is vanishing. The energy $e$ was set self-consistently to the mean $|\omega|$ of the impurity spectrum without the central level.

With these levels the gain at $U=1.5W$ is 1.18 instead of 1. The threshold moves to 4.03 eV, or $1.61W$, with $e=2.02$ eV. This is 7% above the one-level result. Other definitions of $e$, or two levels per side, give $1.60W$ to $1.63W$. The shift measures sensitivity and is not a correction towards the full answer: converged DMFT solutions for this band lose the metal near $1.47W$, slightly below the one-level value, so repairing this one omission alone moves the estimate further away.

## 8. Temperature, magnetism and orbitals

**Temperature.** The energy difference between metal and insulator follows from the double occupancy $d=\langle n_\uparrow n_\downarrow\rangle$. Differentiating the impurity ground energy at fixed $V$ gives $dE_0/dU=d-\frac14$, so

$$d=\frac14-\frac{U}{16a}.$$

In the example $d=0.028$, against 0.25 without interaction. For the lattice, $dE/dU=d$ when the interaction is counted as $Un_\uparrow n_\downarrow$. The reduced insulator has $V=0$ and $d=0$. If the two energies meet at $U_c$, the metal is lower by $\int_U^{U_c}d(U')\,dU'$ at fixed $W$, with $V(U')$ from (9). This gives 3.5 meV per site. The value is specific to this route. The reduced theory is not thermodynamically consistent: the lattice energy evaluated directly with the self-energy (7), taken at $V=0$ for the insulator, places the metal above the insulator instead, by 12 to 19 meV per site depending on whether the interaction energy is taken from the lattice Green function or from the impurity. The 3.5 meV is used below as an illustration.

At 300 K, free spins lower the insulator by $kT\ln2=17.9$ meV per site. The metal also gains thermally. Treating its quasiparticles as free fermions with $Z$ held at its zero-temperature value, the lowering is

$$2kT\int d\epsilon\,\rho(\epsilon)\ln\!\left(1+e^{-Z|\epsilon|/kT}\right)=8.4\ {\rm meV},$$

where the factor 2 counts spin. Then

$$F_{\rm metal}-F_{\rm insulator}=-3.5-8.4+17.9=6.0\ {\rm meV\ per\ site}.$$

The estimate favours the insulator at 300 K although the zero-temperature answer is a metal. Below 300 K these estimated free energies cross once, near 66 K. Because the energy difference depends on the route used to obtain it, this temperature is illustrative and not a prediction.

**Antiferromagnetism.** Two sites with hopping $t$ have a triplet at $-U/2$ and a singlet at $-\sqrt{U^2/4+4t^2}$. For $t\ll U$ the splitting is the exchange $J_{\rm ex}=4t^2/U$. On an unfrustrated two-sublattice lattice, mean-field Néel order gains $J_{\rm ex}/4$ per bond relative to uncorrelated spins. Each bond belongs to two sites, and $\sum_jt_{ij}^2$ equals the second moment of the band, $D^2/4$. The gain per site is therefore

$$\frac12\sum_j\frac{t_{ij}^2}{U}=\frac{D^2}{8U}=56\ {\rm meV}.$$

This strong-coupling estimate is rough at $U/W=1.4$, but it is about 16 times the metal's 3.5 meV. Without frustration, the nonmagnetic metal of the example would not be expected to be the ground state.

**A second orbital.** Consider two identical half-filled orbitals with no hopping between them and one bath level each. Let $s=w/V^2$ be the low-energy slope per orbital and spin. Unit gain, $D^2s/4=1$, gives a critical bandwidth $W_c=4/\sqrt s$. With $U=3.5$ eV held fixed, the results are:

| Model | $W_c$ (eV) | $U/W_c$ |
|---|---:|---:|
| One orbital | 2.33 | 1.5 |
| Two orbitals, $J=0$ | 1.40 | 2.5 |
| Two orbitals, $J=0.5$ eV | 4.00 | 0.88 |

Here $J$ is the Hund coupling, including spin flips and pair hopping, and 0.5 eV is a rough value. The last two rows locate where an infinitesimal metallic bath stops growing. They do not exclude a metal at finite $V$ beyond that point. With the closure $V^2=(D^2/4)Z$ none is found at $J=0$, but at $J=0.5$ eV a metal survives down to $W\approx3.2$ eV ($U/W\approx1.1$), where it ends abruptly with $Z\approx0.26$. At $W=2.5$ eV and $J=0.5$ eV there is no metal at finite $V$ either.

Hund coupling thus reverses the linear test at $W=2.5$ eV: a weak metallic bath grows at $J=0$ and dies out at $J=0.5$ eV. The atomic charge gap explains little of this. The lowest energies for one, two and three electrons are $0$, $U-3J$ and $3U-5J$, so the gap is $3U-5J-2(U-3J)=U+J$. It rises from 3.5 to 4.0 eV, while $W_c$ rises by a factor of 2.9. The linear test takes $V\to0$ at fixed $J$, so any $J>0$ exceeds the bath scale $V^2/U$ and lifts the degeneracy of the atom's two-electron states. Most of the change in $W_c$ therefore appears already at small $J$: $W_c$ jumps from 1.40 eV to about $U$, and for $J$ from 0.005 to 0.5 eV it follows $W_c=U+J$. It does not measure how a metal with finite $V$ responds to $J$.

**Relation to V$_2$O$_3$.** The real oxide has two $d$ electrons per vanadium in three crystal-field-split orbitals, so neither the one-orbital nor the two-orbital model represents it fully. Pure V$_2$O$_3$ is metallic at room temperature and an antiferromagnetic insulator at low temperature, with a structural change between them. The example has neither the order nor the structural change, and its thermal estimate gives the opposite sequence. The one-orbital assumption also matters: in the two-orbital tests the ratio $U/W$ at which the metal is lost moves from 1.5 to 2.5 at $J=0$ and to about 1.1 at $J=0.5$ eV, where the linear test alone gives 0.88. The rule $U_c=1.5W$ can guide a design only where one half-filled, nearly semielliptical band dominates, magnetic order is suppressed, and $kT\ln2$ is small compared with the metal's energy gain. That gain vanishes at $U_c$, so at any nonzero temperature the last condition fails close enough to the threshold. The example already fails it at 300 K. Switching by an applied field or by Joule heating needs a separate nonequilibrium calculation.

The numerical output below lists the main computed values.

## Values computed for the example and the checks

```
TESTS, energies in units of D
threshold U_c from diagonalization = 2.9999 D
pole-weight map at U = 2.8 D: V flows from 0.01 to 0.1639 D
pole-weight map at U = 3.2 D: V flows from 0.3 to 6.4e-05 D
central lattice band weight / Z at V = 0.01 D: 0.99987
WORKED EXAMPLE
bandwidth W = 2.50 eV, half bandwidth D = 1.25 eV
repulsion U = 3.50 eV
critical repulsion U_c = 3.750 eV, U/U_c = 0.9333
critical bandwidth at this U = 2.333 eV
linear gain 9 D^2/U^2 = 1.1480
quasiparticle weight Z = 0.1289
bath hopping V, closure with Z = 0.2244 eV
bath hopping V, closure with pole weight = 0.2049 eV
low pole = 0.0801 eV, high pole = 1.8867 eV
weight of the two low poles w = 0.1257
quasiparticle bandwidth Z W = 0.3222 eV
double occupancy = 0.0276
NEGLECTED: HUBBARD BANDS IN THE BATH
gain at U = 1.5 W with Hubbard levels = 1.1777
Hubbard level energy at the new threshold = 2.016 eV
new threshold = 4.026 eV = 1.611 W
NEGLECTED: SECOND HALF-FILLED ORBITAL
critical bandwidth, two orbitals, J = 0: 1.401 eV
critical bandwidth, two orbitals, J = 0.50 eV: 3.999 eV
NEGLECTED: TEMPERATURE
energy gain of metal at T = 0: 3.526 meV per site
temperature of use = 300 K, kT = 25.85 meV
spin term kT ln 2 = 17.92 meV per site
thermal lowering of metal = 8.40 meV per site
F(metal) - F(insulator) = 5.99 meV per site
temperature where the two are equal = 66 K
NEGLECTED: ANTIFERROMAGNETISM, UNFRUSTRATED LATTICE
mean-field Neel energy gain = 55.8 meV per site
```
